# Bond Lengthening When One Ligand Bond Becomes Two Half-Valence Bonds

## Problem

In many metal precursors a ligand such as chloride can be held in two ways. It may be terminal, with one bond to one metal atom, or it may bridge two metal atoms, with a bond to each. The bond valence model relates the length \(R\) of a bond to its valence \(s\), a dimensionless measure of its share of an atom's bonding capacity:

\[
s(R)=\exp\!\left(\frac{R_0-R}{b}\right).
\]

Here \(R_0\) depends on the pair of elements and their oxidation states, and \(b\) is the decay length. Take \(b=0.37\) Å. The model also has a sum rule: the valences of all bonds at an atom add up to that atom's valence.

(a) Find \(R\) as a function of \(s\), and give the meaning of \(R_0\) and \(b\).

(b) A ligand of valence 1 leaves a terminal position and forms a symmetric bridge between two like metal atoms. Show that each new bond is longer than the old one by about 0.26 Å. State the assumptions.

(c) Estimate the same lengthening from the slope of \(R(s)\) at \(s=1\) alone. Explain why the estimate is too small.

(d) Extend the result to \(n\) equal bonds and to a bridge with unequal bonds.

(e) Apply the model to chlorine in H₂AlCl and its chlorine-bridged dimer, a reduced model of the precursor dimethylaluminium chloride. A Hartree–Fock calculation gives a terminal Al–Cl length of 2.110 Å in the monomer and a bridging length of 2.341 Å in the dimer. The Al–H lengths are 1.567 Å and 1.564 Å respectively. Compare the model with these lengths, and judge the size of the effects it leaves out.

## Solution

### (a) Length as a function of valence

A valence defined by the exponential law is positive, so its natural logarithm exists:

\[
\ln s=\frac{R_0-R}{b}.
\]

Multiplying by \(b\) gives \(b\ln s=R_0-R\), and solving for \(R\) gives

\[
R(s)=R_0-b\ln s .
\]

At \(s=1\) the logarithm vanishes, so \(R(1)=R_0\): the parameter \(R_0\) is the length of a bond of unit valence. A bond with \(s<1\) has \(\ln s<0\) and is longer than \(R_0\). A bond with \(s>1\) is shorter.

To interpret \(b\), differentiate the original law with respect to \(R\):

\[
\frac{ds}{dR}=-\frac{1}{b}\exp\!\left(\frac{R_0-R}{b}\right)=-\frac{s}{b}.
\]

The valence falls at a rate proportional to itself. If a bond is stretched by \(b\), its valence is multiplied by \(e^{-1}\). Thus \(b\) is the stretch that reduces the valence by a factor \(e\), whatever the starting length.

### (b) From one terminal bond to a symmetric bridge

Three assumptions are needed.

1. The terminal and bridging bonds have the same \(R_0\) and \(b\). This requires the same pair of elements in the same oxidation states, and it further supposes that the parameters do not depend on the coordination number.
2. The ligand obeys the sum rule with total valence 1 both before and after the change.
3. The two bridge bonds are equal.

In the terminal position the ligand has one bond, which must carry the whole valence:

\[
s_{\text{t}}=1,\qquad R_{\text{t}}=R(1)=R_0 .
\]

In the bridge there are two bonds, with valences \(s_1\) and \(s_2\). The sum rule gives \(s_1+s_2=1\), and equality gives \(s_1=s_2\). Therefore \(2s_1=1\), and each bond has valence

\[
s_{\text{b}}=\tfrac12 .
\]

Its length is

\[
R_{\text{b}}=R_0-b\ln\tfrac12 .
\]

Since \(\ln\tfrac12=-\ln2\), the two minus signs combine to give

\[
R_{\text{b}}=R_0+b\ln2 .
\]

Subtracting the terminal length removes \(R_0\):

\[
\boxed{\Delta R=R_{\text{b}}-R_{\text{t}}=b\ln2}
\]

With \(b=0.37\) Å,

\[
\Delta R=0.37\ \text{Å}\times0.6931=0.2565\ \text{Å}\approx0.26\ \text{Å},
\]

or about 0.026 nm.

This is the lengthening of each bond. It is not a total to be divided between the two. Each bridge bond has half the valence of the old bond, and each must therefore be stretched by the full distance over which the exponential falls by half.

Because \(R_0\) has cancelled, the model predicts the same difference in length for every metal–ligand pair to which the same \(b\) applies. The absolute lengths still depend on the pair through \(R_0\).

The unit starting valence is not essential either. If a bond of valence \(v\) is replaced by two of valence \(v/2\), then

\[
\Delta R=\left(R_0-b\ln\frac v2\right)-\left(R_0-b\ln v\right)
=b\left(\ln v-\ln\frac v2\right)=b\ln2 .
\]

Only the ratio of the valences enters.

### (c) Why the initial slope is not enough

Differentiating \(R(s)=R_0-b\ln s\) gives

\[
\frac{dR}{ds}=-\frac bs .
\]

At \(s=1\) the slope is \(-b\). The valence changes by \(\Delta s=\tfrac12-1=-\tfrac12\), so the linear estimate is

\[
\Delta R_{\text{lin}}=(-b)\left(-\tfrac12\right)=\frac b2=0.185\ \text{Å}.
\]

This is 0.0715 Å below the model's full result, a shortfall of about 28% relative to that result.

The reason is visible when the change is written as an integral. Starting at \(s=1\) and ending at \(s=\tfrac12\),

\[
\Delta R=\int_1^{1/2}\left(-\frac bs\right)ds
=b\int_{1/2}^{1}\frac{ds}{s}=b\ln2 .
\]

Exchanging the limits has removed the minus sign. The linear estimate replaces \(1/s\) by its value at \(s=1\), which is 1. Over the rest of the interval \(1/s\) is larger and reaches 2 at \(s=\tfrac12\). As the bond weakens, a given loss of valence requires a greater stretch. The same integrand also gives bounds without evaluating the logarithm: since \(1\le1/s\le2\) on an interval of length \(\tfrac12\), the lengthening lies between \(b/2\) and \(b\).

A series shows how the linear estimate is corrected. For \(0\le x<1\),

\[
-\ln(1-x)=x+\frac{x^2}{2}+\frac{x^3}{3}+\cdots .
\]

Setting \(x=\tfrac12\) gives \(-\ln\tfrac12=\ln2\), and hence

\[
\Delta R=b\left(\frac12+\frac18+\frac1{24}+\cdots\right).
\]

The first term is the linear estimate. All later terms are positive, so they all increase it. The linear form is suitable for a small valence change, but halving the valence is not a small change.

### (d) More bonds, and unequal bonds

**Several equal bonds.** If a ligand of valence 1 forms \(n\) equal bonds, the sum rule gives \(ns=1\), or \(s=1/n\). Then

\[
\Delta R_n=-b\ln\frac1n=b\ln n .
\]

For \(n=1\) this is zero, as it must be. For \(n=2\) it is the result of part (b). For \(n=3\), a ligand capping three metal atoms, it is 0.4065 Å, or about 0.41 Å. The step from two bonds to three therefore adds about 0.15 Å, less than the step from one to two. In general the next bond adds

\[
\Delta R_{n+1}-\Delta R_n=b\ln\frac{n+1}{n}=b\ln\!\left(1+\frac1n\right),
\]

which approaches \(b/n\) for large \(n\). The successive increases become smaller, although their sum grows without limit. This large-\(n\) behaviour belongs to the formula. A real ligand has room for few metal neighbours.

**An unequal bridge.** Let the two valences be \(s\) and \(1-s\), with \(0<s<1\). The individual lengthenings are \(-b\ln s\) and \(-b\ln(1-s)\), and their mean is

\[
\overline{\Delta R}=-\frac b2\left[\ln s+\ln(1-s)\right]
=-\frac b2\ln\left[s(1-s)\right].
\]

Write \(s=\tfrac12+\delta\), so that \(1-s=\tfrac12-\delta\). The product is

\[
s(1-s)=\left(\tfrac12+\delta\right)\left(\tfrac12-\delta\right)
=\tfrac14-\delta^2=\tfrac14\left(1-4\delta^2\right).
\]

Using \(-\ln\tfrac14=2\ln2\), the mean becomes

\[
\overline{\Delta R}=b\ln2-\frac b2\ln\left(1-4\delta^2\right).
\]

For \(\delta\ne0\) the last logarithm is negative, so the second term is positive. At fixed total valence the symmetric bridge thus has the smallest mean lengthening, and asymmetry always raises the mean within this model.

For small \(\delta\), \(\ln(1-4\delta^2)\approx-4\delta^2\), and the extra mean length is approximately \(2b\delta^2\). There is no term linear in \(\delta\): to first order, one bond shortens by as much as the other lengthens. For valences 0.6 and 0.4, \(\delta=0.1\) and the approximation gives

\[
2\times0.37\ \text{Å}\times0.01=0.0074\ \text{Å}.
\]

The full formula gives 0.0076 Å, with a mean lengthening of 0.2640 Å. A moderate asymmetry therefore hardly changes the mean, although the two separate lengths differ by much more.

In the limit \(s\to1\), the first bond returns to \(R_0\) while the second has vanishing valence and its length tends to infinity. The bridge has opened, and the ligand is terminal again. The mean of the two lengths is then no longer a useful description.

### (e) Chlorine in an aluminium precursor

**Valence sums.** In H₂AlCl each hydrogen and the chlorine has one bond, so the sum rule at each of these atoms assigns valence 1 to its bond. The sum at aluminium is

\[
1+1+1=3 .
\]

In the symmetric dimer each aluminium atom has two terminal Al–H bonds and two bridging Al–Cl bonds. Its sum is

\[
1+1+\tfrac12+\tfrac12=3 .
\]

The coordination number of aluminium rises from three to four while its valence sum remains 3. The sum rule is satisfied at the metal as well as at the ligand, and the assignment of half-valence bonds is consistent throughout the molecule.

**The reference lengths.** The quoted lengths come from restricted Hartree–Fock theory with the def2-SVP basis and density fitting. The monomer was optimized as a planar molecule of \(C_{2v}\) symmetry and the dimer with \(D_{2h}\) symmetry. These symmetries were held fixed, so the calculation does not examine less symmetric shapes. It omits electron correlation and uses a modest basis. It is a reference independent of the bond valence law, but it is neither exact nor a measurement.

**The prediction.** The terminal bond has valence 1, so its computed length serves as \(R_0=2.110\) Å. The model then predicts

\[
R_{\text{b}}=2.110\ \text{Å}+0.2565\ \text{Å}\approx2.367\ \text{Å}.
\]

The Hartree–Fock bridge length is 2.341 Å. The model is too long by 0.026 Å, about 1% of the bridge length. Relative to the lengthening itself the error is larger. The Hartree–Fock lengthening is

\[
2.341\ \text{Å}-2.110\ \text{Å}=0.231\ \text{Å},
\]

and the model exceeds it by about 11%. The second percentage is the fairer measure here, because the terminal length was supplied and the lengthening alone was predicted.

**The same difference expressed as valence.** With \(R_0\) and \(b\) kept fixed, the Hartree–Fock bridge length corresponds to

\[
s=\exp\!\left(-\frac{0.231}{0.37}\right)\approx0.536 .
\]

The two bonds at chlorine then sum to about 1.07 instead of 1, an excess of 7%.

The Al–H bonds can be read in the same way, taking the monomer length as unit valence and again using \(b=0.37\) Å. They shorten by 0.003 Å in the dimer, which gives

\[
s_{\text{Al–H}}=\exp\!\left(\frac{0.003}{0.37}\right)\approx1.008 .
\]

These bonds keep nearly unit valence, as the assignment above supposed. The inferred sum at aluminium is

\[
2(1.008)+2(0.536)\approx3.09,
\]

about 3% above 3. The sum rules hold approximately for these computed lengths, with the larger relative deviation at chlorine.

**The decay length that would fit.** If the sum rule is imposed exactly and \(b\) is adjusted instead, the required value is

\[
b=\frac{0.231\ \text{Å}}{\ln2}\approx0.333\ \text{Å}.
\]

The discrepancy can thus be expressed as a failure of the valence sum or as a different \(b\). One pair of lengths cannot distinguish these descriptions. Nor can it establish the logarithmic form of the law, since other relations with one free parameter could also be fitted to a single difference.

**Sensitivity to \(b\).** Since \(\Delta R=b\ln2\), a change \(\delta b\) alters the lengthening by \(\delta b\ln2\). For \(\delta b=0.02\) Å this is 0.0139 Å, about half the difference between the model and Hartree–Fock theory. The second decimal place in 0.26 Å follows from the stated value of \(b\), but it should not be read as the accuracy of the model for a particular molecule.

**Thermal lengthening.** The model assigns one length to a bond, whereas a vibrating bond has a mean length that depends on temperature. Let \(x\) be the displacement from the minimum, and write the potential as

\[
V(x)=\tfrac12kx^2+\tfrac16cx^3 .
\]

A bond that softens on stretching has \(c<0\). In classical statistics the weight is \(e^{-V/k_{\text B}T}\). When the cubic term is small compared with \(k_{\text B}T\), expand its exponential to first order:

\[
e^{-V/k_{\text B}T}\approx e^{-kx^2/2k_{\text B}T}
\left(1-\frac{cx^3}{6k_{\text B}T}\right).
\]

The harmonic weight is even in \(x\), so \(\langle x\rangle_0=\langle x^3\rangle_0=0\). The normalization is therefore unchanged to this order. The Gaussian fourth moment is \(\langle x^4\rangle_0=3(k_{\text B}T/k)^2\), and

\[
\langle x\rangle\approx-\frac{c}{6k_{\text B}T}\,\langle x^4\rangle_0
=-\frac{c}{6k_{\text B}T}\,3\left(\frac{k_{\text B}T}{k}\right)^2
=-\frac{c\,k_{\text B}T}{2k^2}.
\]

With \(c<0\) the mean displacement is positive. The Hartree–Fock force constants for the terminal Al–Cl bond, with the AlH₂ group held rigid, give 0.0040 Å at 400 K. This is much smaller than the 0.26 Å under discussion. It is a classical estimate for motion along the terminal bond alone. Rotation, bending vibrations and quantum motion are left out. Each raises the mean length by roughly one or two thousandths of an ångström, so together they are comparable to the classical estimate itself, though still small beside 0.26 Å. The thermal change in \(\Delta R\) also needs the corresponding shift of the bridge bond, which was not calculated.

**The real precursor.** Dimethylaluminium chloride has methyl groups where the reduced model has hydrogen, and it forms chlorine-bridged dimers. The lengths compared here are those of the reduced model, and no measured length of the real dimer was used. The value \(b=0.37\) Å is a common general-purpose choice, not one fitted to this molecule. The comparison tests three things together: this value of \(b\), the use of the same \(R_0\) and \(b\) for both kinds of bond, and the exact valence sum. Together they give a lengthening of 0.256 Å, where Hartree–Fock theory gives 0.231 Å for the reduced model. The comparison does not show which of them is responsible for the difference. The reference also has errors of its own. Electron correlation, which Hartree–Fock theory omits, can change the lengthening by a comparable amount, and including it need not bring the reference closer to the model. The effect of a larger basis was not calculated. The effect of replacing hydrogen by methyl was not calculated. The comparison also does not determine how much of the vapour is dimeric at a given temperature and pressure, which requires free energies.

The estimate \(b\ln2\) is therefore a rough first check on the bond lengths of a proposed chlorine bridge between aluminium atoms. Other ligands need their own test. Bridging hydrides, for example, are held by three-centre, two-electron bonds, and between aluminium atoms their bonds lengthen by clearly less than 0.26 Å. The estimate should also not be carried over unchanged if the metal's oxidation state changes, if the two metals differ, or if the ligand's valence is not shared equally. In the first two cases \(R_0\) need not cancel. In the third, the separate lengths follow from \(R_0-b\ln s\) once the individual valences are known. The values used in this comparison are collected in the numerical output.

## Values computed for the example and the checks

```
BOND VALENCE MODEL
decay length b                         0.37 angstrom
lengthening b ln 2                     0.2565 angstrom
same, in nm                            0.02565 nm
same, from integrated decay law        0.2565 angstrom
initial-slope estimate b/2             0.1850 angstrom
three equal bonds, b ln 3              0.4065 angstrom
mean lengthening, 0.6/0.4 split        0.2640 angstrom
extra mean length from that split      0.0076 angstrom
change if b changes by 0.02 angstrom   0.0139 angstrom
HARTREE-FOCK / def2-SVP, H2AlCl AND ITS DIMER
terminal Al-Cl, monomer                2.110 angstrom
bridging Al-Cl, dimer                  2.341 angstrom
Hartree-Fock lengthening               0.231 angstrom
bridge length predicted by model       2.367 angstrom
model minus Hartree-Fock               0.026 angstrom
implied valence of one bridge bond     0.536
implied valence sum at Cl              1.072
b that would match Hartree-Fock        0.333 angstrom
Al-H, monomer                          1.567 angstrom
Al-H, dimer                            1.564 angstrom
Al-H valence in dimer (monomer = 1)    1.008
Cl-Al-Cl angle in dimer                88.4 degrees
largest remaining slope                1.4e-04 hartree/bohr
THERMAL ESTIMATE, TERMINAL BOND
temperature                            400 K
classical thermal lengthening          0.0040 angstrom
```
